# The Goldsmid-Sharp gap estimate and unequal electron and hole weighted mobilities, part 2

When a lightly doped semiconductor with a narrow gap $E_g$ is heated, its Seebeck coefficient $S$ peaks as minority carriers begin to cancel the majority voltage. The Goldsmid-Sharp estimate of the gap is

$$E_{GS}=2e|S|_{\max}T_{\max}. \qquad (1)$$

How far is it from $E_g$ when electrons and holes conduct unequally, for one sample heated at fixed doping?

Here $e>0$ is the elementary charge, $k$ is Boltzmann's constant, $s=eS/k$ and $\varepsilon=E_g/kT$. Electrons and holes have densities $n,p$, mobilities $\mu_n,\mu_p$, density-of-states masses $m_n,m_p$ and conductivities $\sigma_n,\sigma_p$. Both bands are parabolic, with Boltzmann statistics and relaxation time $\tau\propto E^r$. Define $\delta=r+\frac52$, $a=\delta+\varepsilon/2$, $c=\mu_n/\mu_p$, $b=\mu_nm_n^{3/2}/(\mu_pm_p^{3/2})$ and $u=\frac12\ln(\sigma_p/\sigma_n)$. Then

$$s=a\tanh u-u-\frac12\ln b. \qquad (15)$$

In the table, "majority eta" is the chemical potential's distance into the majority band, in units of $kT$; negative values lie outside the band.

At fixed temperature, the doping optima satisfy $\cosh^2u=a$ and give

$$E_{GS}^{(n)}=2kTG(a)+kT\ln b,\qquad E_{GS}^{(p)}=2kTG(a)-kT\ln b, \qquad (14)$$

with $G(a)=\sqrt{a(a-1)}-\mathrm{arccosh}\sqrt a$. The labels name the carrier that dominates the current. If its mobility exceeds the other's by a factor of more than about $4a$, the optimum needs net doping of the opposite type. The mean and difference of such a pair yield the gap and $b$ "recovered" in the table.

In a temperature sweep, all dopants are ionized, so $n-p=N$ is fixed (positive for n-type); $E_g$ and $c$ are constant. With $n_i$ the intrinsic density, a prime for $d/d\ln T$ and $\lambda=(3+\varepsilon)/2$,

$$n=\frac{n_i}{\sqrt c}e^{-u},\qquad p=n_i\sqrt c\,e^u, \qquad (17)$$

$$u'=\lambda\frac{n-p}{n+p}, \qquad (18)$$

and the temperature peak satisfies

$$a\,\mathrm{sech}^2u=1+\frac{\varepsilon}{3+\varepsilon}\,\tanh u\,\frac{n+p}{n-p}. \qquad (19)$$

In $\pm\ln b$, the upper sign is for n-type.

### An explicit estimate on the extrinsic side

Let $w=|u|$, and let $\kappa$ be the mobility of the majority carrier divided by that of the minority carrier. Thus $\kappa=c$ in n-type and $1/c$ in p-type material. From (17), the minority-to-majority density ratio is

$$q=\kappa e^{-2w}.$$

With $\rho=\varepsilon/(3+\varepsilon)$, equation (19) becomes

$$a\,\mathrm{sech}^2w=1-\rho\tanh w\,\frac{1+q}{1-q}. \qquad (21)$$

When the minority conductivity and density shares are both small, set $y=\mathrm{sech}^2w$. To first order,

$$y\simeq4e^{-2w},\qquad \tanh w=\sqrt{1-y}\simeq1-\frac y2,\qquad \frac{1+q}{1-q}\simeq1+2q\simeq1+\frac{\kappa y}2 .$$

Their product is $1+(\kappa-1)y/2$. Substitution in (21) gives

$$ay\simeq1-\rho-\frac{\rho(\kappa-1)}2y .$$

Since $1-\rho=3/(3+\varepsilon)$,

$$y\simeq\frac3{(3+\varepsilon)A},\qquad A=a+\frac{(\kappa-1)\varepsilon}{2(3+\varepsilon)}. \qquad (22)$$

Now $2|s|=2a\tanh w-2w\pm\ln b$. Inserting $\tanh w\simeq1-y/2$ and $2w\simeq\ln(4/y)$,

$$\frac{E_{GS}}{kT_{\max}}\simeq2a-\frac{3a}{(3+\varepsilon)A}-\ln\frac{4A(3+\varepsilon)}3\pm\ln b. \qquad (23)$$

The shift $\pm\ln b$ survives the change from one maximum to the other. The mobility ratio also enters separately through $\kappa$, because neutrality counts carriers, whereas the Seebeck average counts conductivity.

For $\kappa=1$, $A=a$. Subtracting (23) from the leading form $2G\simeq2a-1-\ln4a$, with the same $\pm\ln b$ in both, gives the shortfall

$$\frac{\Delta E}{kT_{\max}}\simeq\ln\left(1+\frac\varepsilon3\right)-\frac\varepsilon{3+\varepsilon}. \qquad (24)$$

It vanishes formally as $\varepsilon\to0$, where the temperature dependence of $a$ disappears, and its derivative, $\varepsilon/(3+\varepsilon)^2$, is positive. It therefore grows with $\varepsilon$. For equal bands, a temperature sweep thus gives a lower estimate than the doping optimum at $T_{\max}$.

### A worked sample

Take $E_g=0.30$ eV, density-of-states masses of 3 and 2 free-electron masses for electrons and holes, and mobilities of 30 and 10 cm²/Vs. Then

$$b=\frac{30}{10}\left(\frac32\right)^{3/2}=5.51 .$$

The net doping is $10^{19}$ cm⁻³ of either sign, and $r=-1/2$.

First use an equal-band reference, in which holes have the electron parameters. Solving neutrality and maximizing the Seebeck coefficient gives a peak of 398.5 µV/K at 337.9 K. Hence

$$E_{GS}=2(398.5\times10^{-6}\ \mathrm{V/K})(337.9\ \mathrm K)e=0.269\ \mathrm{eV}.$$

This is 10% below the true gap. The doping optimum at the same temperature would give 0.291 eV. With $\varepsilon=10.30$, (24) predicts a shortfall of $0.71kT$, or 0.021 eV, close to the difference of 0.022 eV.

For the n-type sample with $b=5.51$, the peak is 415.9 µV/K at 391.3 K, and

$$E_{GS}^{(n)}=2(415.9\times10^{-6})(391.3)\ \mathrm{eV}=0.326\ \mathrm{eV}.$$

The last digit comes from the unrounded peak values. Here $\varepsilon=8.90$, $a=6.45$ and $\kappa=3$. Equation (22) gives $A=6.45+8.90/11.90=7.20$. The terms of (23) are

$$12.90-0.23-4.74+1.71=9.64 .$$

Multiplication by $kT=0.30/8.90=0.0337$ eV gives 0.325 eV. The solution of the full peak condition gives 0.326 eV.

For the p-type sample, the peak is 341.5 µV/K at 325.0 K, and the estimate is 0.222 eV. It lies 26% below the gap, while the n-type estimate lies about 8.5% above it. The modest n-type error is partly a cancellation. Removing the shift $kT\ln b=0.058$ eV from the n-type estimate leaves 0.268 eV. Adding back the p-type shift of 0.048 eV gives 0.270 eV. Both are near the equal-band result.

This also clarifies what it means to say that unequal mobilities overstate or understate the gap. In these samples, a majority carrier with the larger weighted mobility raises the estimate relative to equal bands at the same temperature. This is not a general rule: in (23) a large $\kappa$ lowers the estimate, and it can outweigh the rise when $b$ is close to one. Whether the estimate then exceeds the true gap depends on whether the rise outweighs the shortfall already present.

### A strong imbalance

As a formal test of the equations, reduce the hole mobility to 1 cm²/Vs and keep the masses, gap and doping magnitude fixed. Then $b=55.1$. The n-type peak is 432.6 µV/K at 455.6 K and gives 0.394 eV, which is 31% too high. The p-type peak is 320.3 µV/K at 272.9 K and gives 0.175 eV, which is 42% too low. This is the first, positive peak. On further heating the mobile electrons take over the current, $S$ changes sign and reaches −446 µV/K at 517.5 K, although the electron density is only 0.29 of the hole density. That extremum is larger in magnitude and would give 0.462 eV in (1). The p-type values quoted here therefore use the peak with the sign of the doping. For $b=5.51$ the negative extremum is weaker, −185 µV/K near 800 K. Two samples with one gap now yield estimates that differ by more than a factor of two.

The peak temperatures differ because minority carriers end the rise of $|S|$ in two ways: by carrying current of the opposite sign and, through neutrality, by raising the majority density. In the n-type sample, $u=-2.76$, so the hole-to-electron conductivity ratio is $e^{-5.52}=0.004$. Holes are 30 times less mobile, and their density is already 0.12 of the electron density. Such slow holes carry little current, so the sample must be heated until their density matters. On the extrinsic side $|s|$ rises at the rate $3/2$ per unit of $\ln T$. At this peak the growth of the electron density, $n'/n=\lambda-u'=2\lambda p/(n+p)=1.14$, cancels most of that rise, and the hole current cancels only the remaining 0.36; for equal bands the two parts are 0.11 and 1.39. Even immobile holes give a peak, at 476 K with $E_{GS}=0.416$ eV, so the n-type estimate does not keep growing as $kT\ln b$ when the hole mobility falls. In the p-type sample, mobile minority electrons matter when their density is only about 0.0002 of the hole density.

The n-type case also tests the extrinsic expansion where the density ratio is no longer very small. Equation (23) gives 0.397 eV, compared with 0.394 eV from the full condition. The shift $kT\ln b$ is 0.157 eV there, but the n-type estimate exceeds the equal-band one by only 0.125 eV. Part of the shift is offset by the mobility ratio $\kappa=30$. In (23) it raises $A$ from $a=5.82$ to 16.2, which lowers the estimate by about $0.8kT$, or 0.03 eV; the full peak condition, compared with equal bands peaking at the same temperature, gives $0.94kT$, or 0.037 eV. A correction obtained by subtracting $kT\ln b$ alone is therefore incomplete when the mobility ratio is large.

In both doping types the sample peak remains below the doping optimum at its own temperature: 0.394 against 0.453 eV for n-type, and 0.175 against 0.194 eV for p-type. The mobility ratio of 30 exceeds $4a=23$, so the optimum of 0.453 eV actually lies at slight net acceptor doping, although electrons carry most of the current. With net donor doping the estimate stays below the intrinsic value of 0.451 eV.

### What else moves the estimate

Degeneracy is small in these sweeps. The majority chemical potentials lie between $1.8kT$ and $3.1kT$ outside their bands. Replacing Boltzmann by Fermi-Dirac statistics changes the estimates by at most 0.002 eV. This conclusion belongs to the chosen doping; heavier doping brings the majority band closer to degeneracy at a given temperature.

Scattering matters more. If $r$ changes from $-1/2$ to $+1/2$, $\delta$ increases by one. Neutrality fixes $u$ at each temperature without reference to $\delta$, so (15) raises $|s|$ by $\tanh|u|$, which is nearly one. The expected increase in $E_{GS}$ is about $2kT$. With Fermi-Dirac statistics, the estimates for $b=5.51$ rise from 0.326 to 0.388 eV for n-type and from 0.223 to 0.276 eV for p-type. These shifts, 0.062 and 0.053 eV, are comparable to $kT\ln b$. The peak temperature may also move, so $2kT$ is a guide to the size and not the complete change.

Nonparabolicity acts in the other direction in this example. In a Kane band, $E(1+\alpha E)$ replaces $E$ in the parabolic dispersion. Taking $\alpha=1/E_g$ for both bands, with scattering proportional to the density of states, gives 0.303 eV for n-type and 0.210 eV for p-type. This is a deliberately strong choice for bands with such large masses. The nearly correct n-type value is another cancellation of errors, as the p-type value shows.

A gap that falls with temperature adds an ambiguity: which gap is being estimated? Let it be 0.30 eV at 300 K and fall by $10^{-4}$ eV/K. The n-type estimate is then 0.315 eV, while the gap at the peak is 0.292 eV. For p-type the corresponding values are 0.220 and 0.298 eV. Measured against the gap at the peak or at 300 K, the two doping types still err in opposite directions. Measured against the gap extrapolated linearly to 0 K, 0.33 eV, both estimates are too low.

An ellipsoidal effective mass in a cubic crystal does not change the form of the result. For parabolic valleys with energy-dependent scattering, it changes the density-of-states and conductivity masses, whose effects are contained in $m_n$, $m_p$ and the mobilities. In a noncubic crystal, each transport direction may have its own $b$.

### Use with a real semiconductor

The chosen values lie in the rough regime of half-Heusler semiconductors such as ZrNiSn: a gap of a few tenths of an eV, heavy bands, and electron mobilities of some tens of cm²/Vs. A doping of $10^{19}$ cm⁻³ is light for a thermoelectric material of this class. The hole mobility of 1 cm²/Vs is a formal test and not a realistic band: for masses of one to two free-electron masses, $\hbar/\tau$ is then far above $kT$ and the mean free path is shorter than an atomic spacing, so the relaxation-time picture fails. Even at 10 cm²/Vs, $\hbar/\tau$ exceeds $kT$, and that picture is only a rough guide for the holes. For the electrons, $\hbar/\tau$ is about $0.4kT$ if the mass of 3 belongs to a single isotropic valley, but about $0.8kT$ if it is shared by three equal ones, so the picture can be marginal there too. Real samples can violate the assumption of a clean gap, because disorder and defects may introduce in-gap states that conduct or exchange carriers with the bands. That effect, incomplete ionization and phonon drag are not sized here. A changed scattering law alone moves the present estimates by 0.05 to 0.06 eV, so the calculated values are model results and not predictions for ZrNiSn.

Within the model, the single number $E_{GS}$ cannot separate a gap from a weighted-mobility imbalance. For one doping type, (23) can be solved for $E_g$ if $b$, $\kappa$ and the scattering exponent are known independently. Peaks from n-type and p-type samples provide a useful consistency check: if (1) gives clearly different gaps, unequal weighted mobilities are one possible cause. Their simple average is not generally the gap. The error already present for equal bands remains, and the shifts do not cancel exactly, because the two samples differ in peak temperature and in $\kappa$. In the severe example it is about 0.28 eV, and its closeness to 0.30 eV comes from opposing errors.

The numerical output lists the peak conditions, estimates and sizes of the neglected effects for these cases.

## Computed values

```
Gap 0.30 eV; net doping 1.0e+19 cm^-3
Masses n, p: 3.0, 2.0 m_e
Mobilities n, p, slow p: 30, 10, 1 cm2/Vs
Weighted-mobility ratio b: main 5.51, slow holes 55.1
b=1, doping optimum: rule exact at gap/kT = 6.56
  gap/kT=5: E_GS/gap = 1.034
  gap/kT=10: E_GS/gap = 0.970
  gap/kT=20: E_GS/gap = 0.958
Peak of S(T), Boltzmann; FD = Fermi-Dirac rerun
equal n: T_max=337.9 K, |S|=398.5 uV/K, E_GS=0.269 eV
   gap/kT=10.30, a=7.15, u=-2.41, majority eta=-2.74
   minority/majority density=0.0080, kT ln b=0.000 eV
   E_GS: extrinsic formula 0.269, doping optimum 0.291 eV
   FD: T_max=337.9 K, E_GS=0.270 eV
main n: T_max=391.3 K, |S|=415.9 uV/K, E_GS=0.326 eV
   gap/kT=8.90, a=6.45, u=-2.36, majority eta=-2.94
   minority/majority density=0.0267, kT ln b=0.058 eV
   E_GS: extrinsic formula 0.325, doping optimum 0.350 eV
   FD: T_max=391.5 K, E_GS=0.326 eV
main p: T_max=325.0 K, |S|=341.5 uV/K, E_GS=0.222 eV
   gap/kT=10.71, a=7.36, u=2.42, majority eta=-2.08
   minority/majority density=0.0026, kT ln b=0.048 eV
   E_GS: extrinsic formula 0.222, doping optimum 0.242 eV
   FD: T_max=325.1 K, E_GS=0.223 eV
slow n: T_max=455.6 K, |S|=432.6 uV/K, E_GS=0.394 eV
   gap/kT=7.64, a=5.82, u=-2.76, majority eta=-3.07
   minority/majority density=0.1204, kT ln b=0.157 eV
   E_GS: extrinsic formula 0.397, doping optimum 0.453 eV
   FD: T_max=456.5 K, E_GS=0.396 eV
slow p: T_max=272.9 K, |S|=320.3 uV/K, E_GS=0.175 eV
   gap/kT=12.76, a=8.38, u=2.56, majority eta=-1.82
   minority/majority density=0.0002, kT ln b=0.094 eV
   E_GS: extrinsic formula 0.175, doping optimum 0.194 eV
   FD: T_max=273.0 K, E_GS=0.176 eV
Doping optimum at 400 K, kT=0.03447 eV: E_GS in eV
  b=1: n 0.293 (FD 0.294), p 0.293 (FD 0.294)
  b=10: n 0.373 (FD 0.373), p 0.214 (FD 0.217)
  b=100: n 0.452 (FD 0.453), p 0.135 (FD 0.144)
Recovered from FD pair, b=10: mean E_GS=0.295 eV, gap=0.302 eV, b=9.62
Neglected effects on main case (each added to FD)
  n: Kane 1/gap: E_GS=0.303 eV; r=+1/2: E_GS=0.388 eV
  n: gap slope -1e-04 eV/K: E_GS=0.315 eV, gap at T_max=0.292 eV
  p: Kane 1/gap: E_GS=0.210 eV; r=+1/2: E_GS=0.276 eV
  p: gap slope -1e-04 eV/K: E_GS=0.220 eV, gap at T_max=0.298 eV
```
